**Chebyshev density of states of a perovskite sheet with oxygen vacancies**

The program estimates the density of states of a sparse Hamiltonian $H$ from moments $\mu_n=\operatorname{tr}T_n((H-b)/a)/D$, using random sign vectors and Jackson factors $g_n$. Here $D$ is the number of orbitals, $a$ and $b$ scale the spectrum into $(-1,1)$, $N$ is the number of moments and $R$ the number of vectors. It asserts the optimality, closed form and width of the Jackson kernel, the variance of the random trace, and the spectrum and level counts of the diluted lattice. On a 20 × 20 lattice it compares moments and integrated density with full diagonalization. On a 160 × 160 lattice it compares Chebyshev level counts with counts of negative pivots from a sparse factorization. The output gives 1977 ± 16 levels between zero and the clean conduction edge, against 1969 from the pivots, or 1.92 per vacancy and spin. It also shows an isolated trap 0.63 eV deep, unchanged when the missing oxygen is restored with the wells kept, and sizes several effects left out of the model.

## Program and output

```python
# RESULT UNDER TEST: the density of states of a large sparse Hamiltonian H
# follows from Chebyshev moments mu_n = tr T_n((H-b)/a)/D, estimated with
# random +-1 vectors and damped with Jackson factors g_n.
# MODEL: perovskite t2g sheet, one spin. Ti d_xy at energy GAP, O p at 0,
# hopping +-HOP. A vacancy deletes one p orbital and lowers its two Ti
# neighbours by WELL (once per Ti). Energies in eV.
# D = number of orbitals, N = number of moments, R = number of vectors.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh, splu
from scipy.sparse.csgraph import connected_components, laplacian
from scipy import constants as const

GAP, HOP, WELL, CELL_NM = 3.2, 1.3, 2.0, 0.39
rng = np.random.default_rng(7)


def bond_ends(L):
    site = np.arange(L * L).reshape(L, L)
    tail = np.concatenate([site.ravel(), site.ravel()])
    head = np.concatenate([np.roll(site, -1, 0).ravel(),
                           np.roll(site, -1, 1).ravel()])
    return tail, head


def sheet(L, removed, lowering):
    """Hamiltonian and d-p hopping block with the removed oxygens deleted."""
    tail, head = bond_ends(L)
    keep = np.setdiff1d(np.arange(2 * L * L), removed)
    n_p = len(keep)
    col = np.arange(n_p)
    val = np.concatenate([np.full(n_p, HOP), np.full(n_p, -HOP)])
    rows = np.concatenate([tail[keep], head[keep]])
    T = sp.csr_matrix((val, (rows, np.concatenate([col, col]))),
                      shape=(L * L, n_p))
    H = sp.bmat([[sp.diags(GAP - lowering), T], [T.T, None]], format="csr")
    return H, T


def random_sheet(L, n_vac, well):
    tail, head = bond_ends(L)
    removed = rng.choice(2 * L * L, size=n_vac, replace=False)
    lowering = np.zeros(L * L)
    lowering[tail[removed]] = well
    lowering[head[removed]] = well
    H, T = sheet(L, removed, lowering)
    return H, T, lowering, removed


# Safe spectral bounds, then the scaling to (-1, 1)
e_low = (GAP - WELL) / 2 - np.sqrt((GAP - WELL)**2 / 4 + 8 * HOP**2)
e_high = GAP / 2 + np.sqrt(GAP**2 / 4 + 8 * HOP**2)
a = 1.01 * (e_high - e_low) / 2
b = (e_high + e_low) / 2


def chebyshev_moments(H, vectors, N):
    """Moments per vector, two per matrix product; N even."""
    D = H.shape[0]
    scaled = ((H - b * sp.identity(D)) / a).tocsr()
    twice = (2 * scaled).tocsr()

    def dot(u, w):
        return np.einsum("ij,ij->j", u, w)
    m = np.empty((N, vectors.shape[1]))
    prev, cur = vectors, scaled @ vectors
    m[0], m[1] = dot(prev, prev), dot(prev, cur)
    for n in range(1, N // 2):
        m[2 * n] = 2 * dot(cur, cur) - m[0]
        nxt = twice @ cur
        nxt -= prev
        m[2 * n + 1] = 2 * dot(nxt, cur) - m[1]
        prev, cur = cur, nxt
    return m / D


def signs(D, R):
    return rng.choice([-1.0, 1.0], size=(D, R))


def jackson(N):
    n, q = np.arange(N), np.pi / (N + 1)
    return ((N - n + 1) * np.cos(n * q) + np.sin(n * q) / np.tan(q)) / (N + 1)


def density(m, energy):
    m = m.reshape(len(m), -1)
    N = len(m)
    theta = np.arccos((np.asarray(energy) - b) / a)
    c = 2 * np.cos(np.outer(theta, np.arange(N)))
    c[:, 0] = 1
    norm = np.pi * a * np.sin(theta)
    return c @ (jackson(N)[:, None] * m) / norm[:, None]


def cumulative(m, energy):
    m = m.reshape(len(m), -1)
    N = len(m)
    n = np.arange(1, N)
    theta = np.arccos((np.asarray(energy) - b) / a)
    s = np.sin(np.outer(theta, n)) / n
    damped = jackson(N)[1:, None] * m[1:]
    return (1 - theta / np.pi)[:, None] - 2 / np.pi * (s @ damped)


def level_moments(levels, N):
    theta = np.arccos((levels - b) / a)
    return np.array([np.cos(n * theta).mean() for n in range(N)])


def exact_count(T, lowering, E):
    """Number of levels in (0, E) from the signs of symmetric pivots."""
    S = (T @ T.T) / E + sp.diags(GAP - lowering - E)
    lu = splu(S.tocsc(), permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
              options=dict(SymmetricMode=True))
    assert np.array_equal(lu.perm_r, lu.perm_c)
    return int(np.sum(lu.U.diagonal() < 0))


# --- Jackson kernel: optimality, closed form, width
Nk = 200
g = jackson(Nk)
path = (np.eye(Nk, k=1) + np.eye(Nk, k=-1)) / 2
val, vec = np.linalg.eigh(path)
best = vec[:, -1]
auto = np.array([best[:Nk - n] @ best[n:] for n in range(Nk)])
assert abs(val[-1] - g[1]) < 1e-12 and np.allclose(auto, g, atol=1e-10)
phi = rng.uniform(0.05, 3.1, 300)
q = np.pi / (Nk + 1)
series = 1 + 2 * np.cos(np.outer(phi, np.arange(1, Nk))) @ g[1:]
closed = (2 / (Nk + 1) * np.sin(q)**2 * np.cos((Nk + 1) * phi / 2)**2
          / (np.cos(phi) - np.cos(q))**2)
assert np.allclose(series, closed, atol=1e-10)
nodes = np.pi * (np.arange(1000) + 0.5) / 1000
for y in (0.0, 0.3, -0.7):
    ty = np.cos(np.arange(1, Nk) * np.arccos(y))
    k = 1 + 2 * np.cos(np.outer(nodes, np.arange(1, Nk))) @ (g[1:] * ty)
    width2 = np.mean(k * (np.cos(nodes) - y)**2)
    assert abs(width2 / (q**2 * (1 - y * y)) - 1) < 0.03

# --- Missing atoms alone: spectrum from the diluted-graph Laplacian
L0 = 12
H, T, low, removed = random_sheet(L0, 144, 0.0)
tail, head = bond_ends(L0)
keep = np.setdiff1d(np.arange(2 * L0**2), removed)
adj = sp.coo_matrix((np.ones(len(keep)), (tail[keep], head[keep])),
                    shape=(L0**2, L0**2)).tocsr()
adj = adj + adj.T
clusters = connected_components(adj, directed=False)[0]
assert clusters > 1
ell = np.linalg.eigvalsh(laplacian(adj).toarray()).clip(0)
root = np.sqrt(GAP**2 / 4 + HOP**2 * ell)
flat = len(keep) - L0**2 + clusters
predicted = np.sort(np.concatenate([GAP / 2 + root, np.zeros(flat),
                                    GAP / 2 - root[clusters:]]))
levels0 = np.linalg.eigvalsh(H.toarray())
assert np.allclose(levels0, predicted, atol=1e-9)
assert not np.any((levels0 > 1e-8) & (levels0 < GAP - 1e-8))
# the same lattice with lowered Ti levels: exact level counts
low = np.zeros(L0**2)
low[tail[removed]] = WELL
low[head[removed]] = WELL
lev = np.linalg.eigvalsh(sheet(L0, removed, low)[0].toarray())
assert np.sum(lev > 1e-8) == L0**2 and np.sum(abs(lev) < 1e-8) == flat
assert lev[lev > 1e-8].min() >= GAP - WELL - 1e-9
assert np.sum((lev > 1e-8) & (lev < GAP - 1e-9)) <= np.sum(low > 0)

# --- Moments by recursion with a full trace; variance of random traces
H, T, low, removed = random_sheet(8, 5, WELL)
D0 = H.shape[0]
lev, vec = np.linalg.eigh(H.toarray())
full = chebyshev_moments(H, np.eye(D0), 128).sum(axis=1)
assert np.allclose(full, level_moments(lev, 128), atol=1e-10)
r = signs(D0, 4000)
for n in (2, 7, 30):
    A = (vec * np.cos(n * np.arccos((lev - b) / a))) @ vec.T
    sample = np.einsum("ij,ij->j", r, A @ r)
    theory = 2 * (np.sum(A**2) - np.sum(np.diag(A)**2))
    assert abs(sample.var() / theory - 1) < 0.12
    assert abs(sample.mean() - np.trace(A)) < 5 * np.sqrt(theory / 4000)

# --- Small lattice: exact diagonalization against the full algorithm
N, Ls, Rs = 1024, 20, 64
H, T, low, removed = random_sheet(Ls, 16, WELL)
Ds = H.shape[0]
lev = np.linalg.eigvalsh(H.toarray())
assert lev[0] >= e_low - 1e-9 and lev[-1] <= e_high + 1e-9
for E in (2.7, 2.95, 3.15, 3.9):
    assert exact_count(T, low, E) == np.sum((lev > 1e-8) & (lev < E))
m_small = chebyshev_moments(H, signs(Ds, Rs), N).mean(axis=1)
m_exact = level_moments(lev, N)
moment_bound = np.sqrt(2 / (Ds * Rs))
moment_rms = np.sqrt(np.mean((m_small - m_exact)**2))
assert moment_rms < moment_bound
grid = b + a * np.linspace(-0.99999, 0.99999, 6000)
stair = np.searchsorted(lev, grid) / Ds
sigma = np.pi * a / (N + 1)
dist_exact = 2 * a * np.mean(abs(cumulative(m_exact, grid)[:, 0] - stair))
dist_random = 2 * a * np.mean(abs(cumulative(m_small, grid)[:, 0] - stair))
assert dist_exact < sigma
assert dist_random < sigma + 2 * a * moment_bound

# --- Large lattice
L, R, n_vac = 160, 8, 1024
H, T, low, removed = random_sheet(L, n_vac, WELL)
D, n_p = H.shape[0], T.shape[1]
m = chebyshev_moments(H, signs(D, R), N)
MID = (GAP - WELL) / 2
plateau = cumulative(m, [MID])[0]
assert abs(plateau.mean() - n_p / D) < 4 * np.sqrt(2 / (D * R))
window = np.linspace(0.6, 1.1, 2000)
leak = [density(m[:k], window).mean() for k in (512, 1024)]
assert abs(leak[0] / leak[1] - 8) < 0.8
thresholds = np.array([2.8, 3.0, GAP])
per_vector = D * (cumulative(m, thresholds) - plateau)
counts = per_vector.mean(axis=1)
count_err = per_vector.std(axis=1, ddof=1) / np.sqrt(R)
exact = [exact_count(T, low, E) for E in thresholds]
for E, c, x in zip(thresholds, counts, exact):
    smear = (exact_count(T, low, E + sigma)
             - exact_count(T, low, E - sigma))
    assert abs(c - x) < 4 * np.sqrt(2 * max(x, 1) / R) + smear
others = []
for _ in range(4):
    _, T2, low2, _ = random_sheet(L, n_vac, WELL)
    others.append(exact_count(T2, low2, GAP) / n_vac)

# clean sheet at the same resolution, from Bloch energies
kk = np.pi * (np.arange(160) + 0.5) / 160
s2 = np.sin(kk / 2)**2
root = np.sqrt(GAP**2 / 4 + 4 * HOP**2 * (s2[:, None] + s2).ravel())
m_clean = (level_moments(GAP / 2 + root, N) + level_moments(GAP / 2 - root, N)
           + level_moments(np.zeros(1), N)) / 3
van_hove = GAP / 2 + np.sqrt(GAP**2 / 4 + 4 * HOP**2)
table = np.array([-1.0, 0.0, MID, 2.7, 2.9, 3.1, 3.3, 3.6, van_hove])
dos_vec = density(m, table) * D / L**2
dos_clean = density(m_clean, table)[:, 0] * 3


# --- One isolated defect, and the sizes of neglected effects
def trap(lowered, removed, size=40):
    """Lowest positive level and its weights on the Ti sites."""
    low1 = np.zeros((size, size))
    for (i, j), value in lowered.items():
        low1[i, j] = value
    H1, _ = sheet(size, removed, low1.ravel())
    start = np.random.default_rng(1).normal(size=H1.shape[0])
    e, u = eigsh(H1.tocsc(), k=6, sigma=2.2, v0=start)
    pick = min((x, i) for i, x in enumerate(e) if x > 0.5)[1]
    return e[pick], u[:size * size, pick]**2


pair = {(10, 10): WELL, (11, 10): WELL}
oxygen = [10 * 40 + 10]
e_trap, weight = trap(pair, oxygen)
e_kept, _ = trap(pair, [])
assert abs(e_trap - e_kept) < 1e-8
e_big, _ = trap(pair, [10 * 60 + 10], size=60)
assert abs(e_big - e_trap) < 1e-3
second = WELL * 0.5 / np.sqrt(1.25)
shell = dict(pair)
for site in ((10, 9), (10, 11), (11, 9), (11, 11)):
    shell[site] = second
e_shell, _ = trap(shell, oxygen)
e_apical, _ = trap({(10, 10): WELL}, [])
HUBBARD, EPS_INF, T_PP = 4.0, 5.0, 0.2
repulsion = HUBBARD * np.sum(weight**2)
coulomb = (2 * const.e / (4 * np.pi * const.epsilon_0 * EPS_INF
                          * CELL_NM * 1e-9 / 2))
valence_top = -9.0
for sx in np.linspace(0, 1, 21):
    for sy in np.linspace(0, 1, 21):
        h = np.array([[GAP, 2j * HOP * sx, 2j * HOP * sy],
                      [-2j * HOP * sx, 0, -4 * T_PP * sx * sy],
                      [-2j * HOP * sy, -4 * T_PP * sx * sy, 0]])
        valence_top = max(valence_top, np.linalg.eigvalsh(h)[1])
thermal = const.k * 300 / const.e
area_cm2 = (L * CELL_NM * 1e-7)**2

print(f"Inputs: gap {GAP} eV, hopping {HOP} eV, well {WELL} eV")
print(f"Cell edge {CELL_NM} nm; spectral bounds {e_low:.3f}, {e_high:.3f} eV")
print(f"Scaling a = {a:.4f} eV, b = {b:.4f} eV")
print(f"Moments N = {N}; width pi*a/(N+1) = {1000*sigma:.2f} meV")
print(f"SMALL lattice {Ls}x{Ls} cells, 16 vacancies, D = {Ds}, R = {Rs}")
print(f"Moment error rms {moment_rms:.2e}, bound {moment_bound:.2e}")
print(f"Distance to exact spectrum, exact moments: {1000*dist_exact:.2f} meV")
print(f"Distance to exact spectrum, random trace: {1000*dist_random:.2f} meV")
print(f"LARGE lattice {L}x{L} cells, {n_vac} vacancies, D = {D}, R = {R}")
print(f"Vacant fraction of sheet oxygens: {100*n_vac/(2*L*L):.2f} %")
print(f"Lowered Ti sites: {np.sum(low > 0)}")
print(f"Moment error bound: {np.sqrt(2/(D*R)):.2e}")
print(f"Fraction below mid-gap: {plateau.mean():.5f}, exact {n_p/D:.5f}")
print(f"Gap leakage, N=512: {leak[0]:.2e} per eV per orbital")
print(f"Gap leakage, N=1024: {leak[1]:.2e} per eV per orbital")
print(f"Leakage ratio: {leak[0]/leak[1]:.2f}")
print("DOS per eV per cell, one spin: E (eV), vacancies, +-, clean")
for E, row, c in zip(table, dos_vec, dos_clean):
    err = row.std(ddof=1) / np.sqrt(R)
    print(f"  {E:7.3f}  {row.mean():10.6f}  {err:9.6f}  {c:10.6f}")
print("Levels between 0 and E: E (eV), Chebyshev, +-, exact")
for E, c, err, x in zip(thresholds, counts, count_err, exact):
    print(f"  {E:5.2f}  {c:8.1f}  {err:6.1f}  {x:6d}")
print(f"Levels below clean edge per vacancy: {counts[-1]/n_vac:.3f} "
      f"(exact {exact[-1]/n_vac:.3f})")
print(f"Four other samples, exact: mean {np.mean(others):.3f}, "
      f"std {np.std(others, ddof=1):.3f}")
print(f"Vacancies per area: {n_vac/area_cm2:.3e} cm^-2")
print(f"d_xy gap states per area, both spins: {2*exact[-1]/area_cm2:.3e} cm^-2")
print(f"Isolated vacancy: level {e_trap:.4f} eV, depth {GAP-e_trap:.4f} eV")
print(f"Same wells, oxygen kept: level {e_kept:.4f} eV")
print(f"Weight on the two nearest Ti: {np.sort(weight)[-2:].sum():.3f}")
print("NEGLECTED EFFECTS")
print(f"Next Ti shell lowered by {second:.3f} eV: depth {GAP-e_shell:.3f} eV")
print(f"Apical vacancy, one lowered Ti: depth {GAP-e_apical:.4f} eV")
print(f"First-order pair repulsion, U = {HUBBARD} eV: {repulsion:.3f} eV")
print(f"Screened 2+ charge at nearest Ti, eps {EPS_INF}: {coulomb:.2f} eV")
print(f"O-O hopping {T_PP} eV lifts valence top by {valence_top:.3f} eV")
print(f"Thermal energy at 300 K: {1000*thermal:.2f} meV")
print("verified")
```

Running it gives:

```
Inputs: gap 3.2 eV, hopping 1.3 eV, well 2.0 eV
Cell edge 0.39 nm; spectral bounds -3.126, 5.610 eV
Scaling a = 4.4115 eV, b = 1.2422 eV
Moments N = 1024; width pi*a/(N+1) = 13.52 meV
SMALL lattice 20x20 cells, 16 vacancies, D = 1184, R = 64
Moment error rms 3.13e-03, bound 5.14e-03
Distance to exact spectrum, exact moments: 4.92 meV
Distance to exact spectrum, random trace: 11.29 meV
LARGE lattice 160x160 cells, 1024 vacancies, D = 75776, R = 8
Vacant fraction of sheet oxygens: 2.00 %
Lowered Ti sites: 1983
Moment error bound: 1.82e-03
Fraction below mid-gap: 0.66296, exact 0.66216
Gap leakage, N=512: 3.18e-06 per eV per orbital
Gap leakage, N=1024: 4.25e-07 per eV per orbital
Leakage ratio: 7.49
DOS per eV per cell, one spin: E (eV), vacancies, +-, clean
   -1.000    0.366699   0.005071    0.375685
    0.000   30.080991   0.071261   31.314373
    0.600    0.000003   0.000000    0.000003
    2.700    0.202311   0.003936    0.000000
    2.900    0.000471   0.000047    0.000001
    3.100    0.072579   0.003384    0.000018
    3.300    0.122862   0.002621    0.164114
    3.600    0.197381   0.004080    0.211561
    4.653    0.939505   0.022476    1.264743
Levels between 0 and E: E (eV), Chebyshev, +-, exact
   2.80    1767.5    19.8    1761
   3.00    1832.3    20.0    1827
   3.20    1976.8    16.1    1969
Levels below clean edge per vacancy: 1.931 (exact 1.923)
Four other samples, exact: mean 1.929, std 0.008
Vacancies per area: 2.630e+13 cm^-2
d_xy gap states per area, both spins: 1.011e+14 cm^-2
Isolated vacancy: level 2.5740 eV, depth 0.6260 eV
Same wells, oxygen kept: level 2.5740 eV
Weight on the two nearest Ti: 0.552
NEGLECTED EFFECTS
Next Ti shell lowered by 0.894 eV: depth 0.763 eV
Apical vacancy, one lowered Ti: depth 0.3654 eV
First-order pair repulsion, U = 4.0 eV: 0.626 eV
Screened 2+ charge at nearest Ti, eps 5.0: 2.95 eV
O-O hopping 0.2 eV lifts valence top by 0.800 eV
Thermal energy at 300 K: 25.85 meV
verified
```
